# Contact limit of photon tunnelling between transparent dielectrics

Two thick, identical dielectrics of real refractive index $n$, held at temperatures $T_1$ and $T_2$, exchange a radiative flux that tends to $n^2\sigma(T_1^4-T_2^4)$ as the vacuum gap between them closes. Here $\sigma$ is the Stefan–Boltzmann constant, and the absorption must be taken to zero before the gap is. At each prompt marked **Predict**, write down an answer before reading on.

## 1. Premises and conventions

1. Body 1 fills $z<0$ and body 2 fills $z>d$. Their surfaces are flat, parallel and unbounded, with vacuum between them.
2. Both consist of the same isotropic, non-magnetic medium with a local relative permittivity $\varepsilon=n^2+i\varepsilon''$. The quantities $n>1$ and $\varepsilon''>0$ are independent of frequency and temperature. Fields vary as $e^{-i\omega t}$.
3. Each body is held at a uniform temperature, with $T_1>T_2$, and the thermal sources in the two bodies are uncorrelated. The flux $q$ is the net electromagnetic power per unit area passing from body 1 to body 2.
4. The *transparent limit* is $\varepsilon''\to0$ at fixed $d$, taken for bodies that are already infinitely thick. A wave that enters either body is then absorbed without returning, while reflection and refraction at the surfaces are governed by the real index $n$.
5. The *contact limit* is $d\to0$, taken after the transparent limit.

Write $k_0=\omega/c=2\pi/\lambda$, where $\lambda$ is the vacuum wavelength. For small $\varepsilon''$ the complex index is $n+i\varepsilon''/(2n)$, so intensity decays over the length $n/(\varepsilon''k_0)$. For a plate, "thick" in premise 4 means thick compared with this length.

Sections 2 to 5 work in the transparent limit. Section 6 restores a finite $\varepsilon''$.

## 2. Counting the channels

The structure is invariant under translations along the surfaces, so a wave keeps its parallel wavevector $\mathbf K$ as it crosses. It also keeps its frequency and its polarisation: s, with the electric field perpendicular to the plane of incidence, or p, with the magnetic field perpendicular to it. Call each combination of $\mathbf K$ and polarisation a *channel*. The normal wavenumbers in the medium and in the gap are

$$k_m=\sqrt{n^2k_0^2-K^2},\qquad k_g=\sqrt{k_0^2-K^2}.$$

> **Predict.** For which values of $K$ can a wave travel inside the dielectric but not in the vacuum?

The two square roots divide the channels into three groups.

- For $K<k_0$, both wavenumbers are real and the wave propagates everywhere.
- For $k_0<K<nk_0$, the wave propagates in the dielectric, but $k_g=i\kappa$ with $\kappa=\sqrt{K^2-k_0^2}$. It is evanescent in the gap, and any transfer across the gap is photon tunnelling.
- For $K>nk_0$, no travelling wave exists in the dielectric, so none arrives at the surface from the interior.

Body 1 absorbs every wave that enters it. By Kirchhoff's law, the waves arriving at its surface from the interior therefore carry the equilibrium mean energy per mode at $T_1$, given by the Planck function

$$\Theta(\omega,T)=\frac{\hbar\omega}{e^{\hbar\omega/k_BT}-1}.$$

The zero-point energy is left out because it is the same for both bodies and cancels from the net flux. Abbreviate $\Theta_1=\Theta(\omega,T_1)$ and $\Theta_2=\Theta(\omega,T_2)$.

> **Predict.** Light travels more slowly in the dielectric than in vacuum. Does that reduce the power carried by one channel?

For one polarisation there are $d^2K\,dk_m/(2\pi)^3$ modes per unit volume. Each moves its energy towards the surface with the normal group velocity $\partial\omega/\partial k_m$. At fixed $\mathbf K$ we have $(\partial\omega/\partial k_m)\,dk_m=d\omega$, so the incident flux is

$$\frac{d^2K}{(2\pi)^2}\,\frac{dk_m}{2\pi}\,\frac{\partial\omega}{\partial k_m}\,\Theta_1=\frac{d^2K}{(2\pi)^2}\,\frac{d\omega}{2\pi}\,\Theta_1 .$$

The velocity has cancelled against the density of modes. The index affects the number of channels, but not the power incident in each.

Let $\tau_s$ and $\tau_p$ be the fractions of the incident power that cross the gap. The structure is mirror symmetric about $z=d/2$, so these fractions are the same in both directions. The sources are uncorrelated, so the two opposing powers subtract without interference. Isotropy gives $d^2K=2\pi K\,dK$, and the net flux is

$$q=\int_0^\infty\frac{d\omega}{2\pi}\,(\Theta_1-\Theta_2)\sum_{s,p}\int_0^{nk_0}\frac{K\,dK}{2\pi}\,\tau(\omega,K).\tag{1}$$

## 3. Transmission of one channel

Take $\mathbf K$ along $x$. Let $\psi(z)$ be the amplitude of $E_y$ for s polarisation and of $H_y$ for p polarisation. Maxwell's equations require the tangential electric and magnetic fields to be continuous. This makes $\psi$ and $\psi'/w$ continuous, where $w=1$ for s and $w$ is the local relative permittivity for p. In the gap $w=1$ for both. Define

$$Y=k_m\quad\text{(s)},\qquad Y=k_m/n^2\quad\text{(p)}.$$

Send in a wave of unit amplitude from body 1:

$$\psi=e^{ik_mz}+\rho\,e^{-ik_mz}\quad(z<0),\qquad \psi=t\,e^{ik_m(z-d)}\quad(z>d).$$

In the gap $\psi''=-k_g^2\psi$. The conditions at $z=d$ are $\psi=t$ and $\psi'=iYt$, which fix the solution there:

$$\psi=t\left[\cos k_g(z-d)+\frac{iY}{k_g}\sin k_g(z-d)\right].$$

The two conditions at $z=0$ then read

$$1+\rho=t\left[\cos k_gd-\frac{iY}{k_g}\sin k_gd\right],$$

$$1-\rho=t\left[\cos k_gd-\frac{ik_g}{Y}\sin k_gd\right].$$

Adding them eliminates $\rho$:

$$\frac1t=\cos k_gd-\frac i2\left(\frac{Y}{k_g}+\frac{k_g}{Y}\right)\sin k_gd .$$

The medium is the same on both sides, so the ratio of transmitted to incident power is $\tau=|t|^2$. The quantities $\cos k_gd$, $k_g\sin k_gd$ and $(\sin k_gd)/k_g$ are real whether $k_g$ is real or imaginary. In both cases the first term of $1/t$ is thus its real part and the second its imaginary part. Adding their squares and using $\cos^2k_gd=1-\sin^2k_gd$ gives

$$\tau=\left[1+\left(\frac{Y^2-k_g^2}{2Y}\right)^2\left(\frac{\sin k_gd}{k_g}\right)^2\right]^{-1}.\tag{2}$$

> **Predict.** Put $k_g=i\kappa$. A single surface would reflect such a wave totally. What fraction crosses two surfaces as $d\to0$?

With $\sin(i\kappa d)=i\sinh\kappa d$, equation (2) becomes

$$\tau=\left[1+\left(\frac{Y^2+\kappa^2}{2Y\kappa}\right)^2\sinh^2\kappa d\right]^{-1}.\tag{3}$$

For $\kappa d\gg1$ this decays as $e^{-2\kappa d}$. For $d\to0$, however, the second term in the bracket vanishes in both (2) and (3), as long as $Y\neq0$. Hence

$$0\le\tau\le1,\qquad \lim_{d\to0}\tau=1\quad\text{for every }K<nk_0,$$

in both polarisations. Closing the gap opens the tunnelling channels completely, and it also removes the reflection of the propagating ones.

## 4. The contact limit

> **Predict.** Every channel with $K<nk_0$ now transmits fully. With which power of $n$ does the flux grow?

The open channels fill a disc of radius $nk_0$ in the $\mathbf K$ plane, and its area grows as $n^2$. Counting both polarisations, their number per unit surface area is

$$2\int_0^{nk_0}\frac{K\,dK}{2\pi}=\frac{n^2k_0^2}{2\pi}.$$

Define the mean transmission over these channels,

$$\bar\tau(\omega,d)=\frac{1}{n^2k_0^2}\sum_{s,p}\int_0^{nk_0}\tau\,K\,dK,\tag{4}$$

which lies between 0 and 1. Equation (1) then takes the form

$$q=\frac{n^2}{4\pi^2c^2}\int_0^\infty\omega^2\,(\Theta_1-\Theta_2)\,\bar\tau\,d\omega.\tag{5}$$

The limit $d\to0$ may be taken inside both integrals by the dominated convergence theorem. Its condition is met because $\tau\le1$, the range of $K$ is finite at each frequency, and $\omega^2(\Theta_1-\Theta_2)$ is integrable and independent of $d$. We may therefore set $\bar\tau=1$.

Substituting $\xi=\hbar\omega/k_BT$ and using the Bose integral $\int_0^\infty\xi^3\,d\xi/(e^\xi-1)=\pi^4/15$ gives, for each body,

$$\frac{1}{4\pi^2c^2}\int_0^\infty\omega^2\,\Theta\,d\omega=\frac{(k_BT)^4}{4\pi^2\hbar^3c^2}\,\frac{\pi^4}{15}=\sigma T^4,\qquad \sigma=\frac{\pi^2k_B^4}{60\,\hbar^3c^2}.$$

The contact limit follows:

$$\boxed{\,q_0\equiv\lim_{d\to0}\ \lim_{\varepsilon''\to0}\,q=n^2\sigma\,(T_1^4-T_2^4)\,}\tag{6}$$

> **Predict.** How much of $q_0$ is carried by tunnelling? Can any non-zero gap give a larger flux in the transparent limit?

The propagating channels fill the inner disc $K<k_0$, a fraction $1/n^2$ of the whole. At contact they carry the black-body flux $\sigma(T_1^4-T_2^4)$. The surrounding ring of tunnelling channels carries the remainder, $(n^2-1)\,\sigma(T_1^4-T_2^4)$.

Since $\Theta_1>\Theta_2$ at every frequency and $\bar\tau\le1$, equation (5) also gives $q\le q_0$ at every gap. In the transparent limit, the contact value is an upper bound.

## 5. How small must the gap be?

> **Predict.** As the gap opens, which polarisation loses its transmission first near the rim of the disc, where $K$ is close to $nk_0$?

Introduce the dimensionless quantities

$$v=k_m/k_0,\qquad a=n^2-1,\qquad \delta=k_0d .$$

Then $k_g^2=k_0^2(v^2-a)$ and $K\,dK=-k_0^2\,v\,dv$, with $v$ running from 0 at the rim to $n$ at the centre. For s polarisation $Y^2-k_g^2=ak_0^2$. For p polarisation $Y^2-k_g^2=ak_0^2f$, where

$$f=1-\frac{n^2+1}{n^4}\,v^2 .$$

Equation (2) can now be written as

$$1-\tau=\frac{X^2}{v^2+X^2},\qquad X_s=\frac{ak_0}{2}\left|\frac{\sin k_gd}{k_g}\right|,\qquad X_p=n^2|f|\,X_s .$$

Near the rim $f$ tends to 1, so $X_p$ exceeds $X_s$ by the factor $n^2$. The p channels there close first.

To bound the loss, note that $f$ falls from 1 at $v=0$ to $-1/n^2$ at $v=n$, so $|f|\le1$. For real $k_g$ we have $|(\sin k_gd)/k_g|\le d$. For imaginary $k_g$ the same quantity equals $(\sinh\kappa d)/\kappa$, which is at least $d$ and increases with $\kappa$ up to the rim value $\kappa=\sqrt a\,k_0$. Therefore $X_s\le n\beta_s$ and $X_p\le n\beta_p$ in every channel, with

$$\beta_s=\frac{\sqrt a}{2n}\sinh\!\left(\sqrt a\,\delta\right),\qquad \beta_p=n^2\beta_s .$$

The loss $1-\tau$ increases with $X$, so replacing $X$ by $n\beta$ bounds it from above. Each polarisation then contributes to $1-\bar\tau$ at most

$$\frac1{n^2}\int_0^n\frac{n^2\beta^2}{v^2+n^2\beta^2}\,v\,dv=\frac{\beta^2}{2}\ln\!\left(1+\frac1{\beta^2}\right).$$

Adding the two polarisations gives

$$1-\bar\tau\le b\equiv\frac12\sum_{s,p}\beta^2\ln\!\left(1+\frac1{\beta^2}\right).\tag{7}$$

Inserting this into (5) brackets the total flux:

$$1-\langle b\rangle\le\frac{q}{q_0}\le1,\qquad \langle b\rangle=\frac{\int_0^\infty\omega^2(\Theta_1-\Theta_2)\,b\,d\omega}{\int_0^\infty\omega^2(\Theta_1-\Theta_2)\,d\omega}.\tag{8}$$

For $\sqrt a\,\delta\ll1$, the larger of the two parameters is $\beta_p\approx n(n^2-1)k_0d/2$. In that range $b$ is small when

$$d\ll d_c\equiv\frac{\lambda}{\pi n(n^2-1)}.\tag{9}$$

The flux is close to $q_0$ when these conditions hold at the wavelengths that dominate the average in (8). At large index the scale $d_c$ shrinks as $\lambda/n^3$.

## 6. Why the order of the limits matters

> **Predict.** Keep $\varepsilon''$ small but fixed, and let $d\to0$. Does the flux still tend to $q_0$?

Under premises 1 to 3, the Polder–Van Hove formula of fluctuational electrodynamics gives the flux for any $\varepsilon''$. It has the form (1) with the $K$ integral extended to infinity. For $K>k_0$ its transmission is

$$\tau=\frac{4(\operatorname{Im}r)^2e^{-2\kappa d}}{\left|1-r^2e^{-2\kappa d}\right|^2},\qquad r=\frac{i\kappa-Y}{i\kappa+Y}.\tag{10}$$

Here $r$ is the reflection amplitude of one surface. In $k_m$ and $Y$, the value $n^2$ is replaced by $\varepsilon$, and the root is chosen with $\operatorname{Im}k_m\ge0$.

First let $\varepsilon''\to0$ at fixed $d$. For $k_0<K<nk_0$, $Y$ is real, so $r=e^{i\phi}$ with $\sin\phi=2Y\kappa/(Y^2+\kappa^2)$. The denominator of (10) equals $4e^{-2\kappa d}(\sinh^2\kappa d+\sin^2\phi)$, and (10) reduces to (3). For $K>nk_0$, $Y$ is imaginary, so $r$ is real with $|r|<1$, and $\tau=0$. The factor $e^{-2\kappa d}$ cuts off the integral at large $K$, so these outer channels contribute nothing in the limit. This confirms the upper limit $nk_0$ in (1).

Now keep $\varepsilon''$ fixed and close the gap. The cutoff, at $K$ of order $1/d$, moves to infinity. Put $u=Kd$ and let $d\to0$ at fixed $u$. Then $\kappa d\to u$ and $k_m/K\to i$, so

$$r_s\to0,\qquad r_p\to\frac{\varepsilon-1}{\varepsilon+1}.$$

To first order in $\varepsilon''$, the p amplitude is $r_0+ir''$, with

$$r_0=\frac{n^2-1}{n^2+1},\qquad r''=\frac{2\varepsilon''}{(n^2+1)^2}.$$

To lowest order in $\varepsilon''$, the leading term of the channel integral as $d\to0$ is therefore

$$\frac{1}{2\pi d^2}\int_0^\infty\frac{4r''^2e^{-2u}}{\left(1-r_0^2e^{-2u}\right)^2}\,u\,du=\frac{r''^2}{2\pi d^2}\sum_{j=1}^\infty\frac{r_0^{2j-2}}{j}.$$

This step uses the expansion $e^{-2u}/(1-r_0^2e^{-2u})^2=\sum_{j\ge1} j\,r_0^{2j-2}e^{-2ju}$ and the integral $\int_0^\infty u\,e^{-2ju}\,du=1/(4j^2)$. The last sum equals $-\ln(1-r_0^2)/r_0^2$. With $1-r_0^2=4n^2/(n^2+1)^2$, the channel integral becomes

$$\frac{4\,\varepsilon''^2}{\pi(n^4-1)^2\,d^2}\,\ln\frac{n^2+1}{2n}.$$

It does not depend on frequency. The remaining integral in (1) follows from $\int_0^\infty\Theta\,d\omega/(2\pi)=\pi k_B^2T^2/(12\hbar)$, which gives the absorption term

$$q_{\rm abs}=\frac{\varepsilon''^2\,k_B^2\,(T_1^2-T_2^2)}{3\hbar\,(n^4-1)^2\,d^2}\,\ln\frac{n^2+1}{2n}\equiv q_0\left(\frac{d_*}{d}\right)^2.\tag{11}$$

At fixed $\varepsilon''>0$, the flux of this local model thus diverges as $1/d^2$, and the two limits in (6) cannot be exchanged. Keeping $q_{\rm abs}$ small compared with $q_0$ requires $d\gg d_*$. The length $d_*$ defined by (11) is proportional to $\varepsilon''$, so the window $d_*\ll d\ll d_c$ extends down to zero gap in the transparent limit.

## 7. Numerical illustration: idealised silicon plates

Take two thick plates at $T_1$ = 400 K and $T_2$ = 300 K, with an assumed constant index $n$ = 3.4. This is a rounded form of 3.42, the square root of the static dielectric constant of silicon, 11.7 (compiled value, Ioffe Institute). The results below belong to this constant-index model.

Black bodies at these temperatures exchange $\sigma(T_1^4-T_2^4)$ = 992 W/m². Multiplying by $n^2$ = 11.56 gives the contact limit

$q_0$ = 1.15 × 10⁴ W/m².

Tunnelling carries 91.3 % of it. Per unit temperature difference, the limit is $q_0/(T_1-T_2)$ = 115 W/(m² K).

> **Predict.** Consider the vacuum wavelength $\lambda$ = 10 µm, for which $\hbar\omega/k_BT_1$ = 3.6. A gap of 100 nm is a hundredth of this wavelength. Is the mean transmission there close to 1?

Equation (9) gives $d_c$ = 88.7 nm, which is smaller than that gap. In the table, $\bar\tau$ comes from integrating (2) and (3) according to (4), and its lower bound comes from (7). The last column is the lower bound (8) on the flux over the whole spectrum.

| Gap $d$ (nm) | $\bar\tau$ at $\lambda$ | Bound $1-b$ at $\lambda$ | Bound $1-\langle b\rangle$ on $q/q_0$ |
|---|---|---|---|
| 1 | 0.9995 | 0.9994 | 0.9991 |
| 10 | 0.9808 | 0.9717 | 0.9609 |
| 100 | 0.7753 | 0.6074 | 0.6034 |

At 100 nm, more than a fifth of the contact transmission at this wavelength is missing, although the gap is a hundredth of the wavelength.

To place the other edge of the window, give the model an assumed absorption $\varepsilon''$ = 0.01. The absorption length at $\lambda$ is then 0.54 mm, and the plates must be thick compared with it. Equation (11) gives $d_*$ = 0.11 nm.

A gap of 10 nm lies between $d_*$ and $d_c$. There the absorption term (11) is 1.5 W/m², while the flux in the transparent limit lies between 1.10 × 10⁴ W/m² and the contact value of 1.15 × 10⁴ W/m².